# Phonon structure in the tunnelling density of states of a superconductor: a numerical check

```python
# Tunnelling DOS of an isotropic Eliashberg superconductor (energies in meV, T=0, mu*=0).
# Claims: N(w)/N0 = -(1/pi) Im int dxi G11 = Re[w/sqrt(w^2-Delta^2)], Delta = phi/Z,
#   G = [wZ - xi tau3 - phi tau1]^-1; Z cancels for a wide flat band;
#   phonons give structure around D0+Om, of order (D0/Om)^2 if the half-width wd of alpha^2F
#   is comparable with Om; the prefactor grows as the peak narrows.
# Symbols: D0 gap edge (Delta(D0)=D0); alpha^2F(nu)=a(1-u^2)^2, u=(nu-Om)/wd, |u|<1;
#   P = Re[Delta/sqrt(w^2-Delta^2)]; lam = 2 int alpha^2F/nu.
# Real axis: phi = int P K+, w(1-Z) = int N K-,
#   K+- = int dnu alpha^2F [1/(w'+w+nu) +- 1/(w'-w+nu-i0)]; D0 is fixed, a is solved for.
import numpy as np
from scipy.integrate import quad
from scipy.special import xlogy, expit
from scipy import constants as C

Om = 10.0
p = lambda u: (1 - u*u)**2
Q = lambda u: u - 2*u**3/3 + u**5/5
ug, wg = np.polynomial.legendre.leggauss(24)
mom = [2*(1/(2*k+1) - 2/(2*k+3) + 1/(2*k+5)) for k in range(8)]

def cauchy(t):  # int_{-1}^{1} p(u)/(u-t-i0) du
    out = np.zeros(t.shape, complex)
    near = np.abs(t) <= 6
    x = t[near]
    out[near] = (xlogy(p(x), np.abs(1-x)) - xlogy(p(x), np.abs(1+x)) + 2*x**3 - 10*x/3
                 + 1j*np.pi*p(x)*(np.abs(x) < 1))
    x = t[~near]; y = 1/(x*x); s = np.full(x.shape, mom[-1])
    for m in mom[-2::-1]:
        s = s*y + m
    out[~near] = -s/x
    return out

def logint(t):  # int_{-1}^{1} p(u) ln(u-t-i0) du
    close = (xlogy(Q(1.0)-Q(t), np.abs(1-t)) - xlogy(Q(-1.0)-Q(t), np.abs(1+t))
             - (2 - (2/3)*(2/3+2*t*t) + (2/5 + 2*t*t/3 + 2*t**4)/5))
    far = np.log(np.abs(ug[None, :]-t[:, None]) + 1e-300) @ (wg*p(ug))
    return np.where(np.abs(t) <= 3, close, far) - 1j*np.pi*(Q(np.clip(t, -1, 1)) - Q(-1.0))

for t in (-0.6, 0.3, 2.0, -4.5, 9.0):
    ins = abs(t) < 1
    ref = quad(p, -1, 1, weight='cauchy', wvar=t)[0] if ins else quad(lambda u: p(u)/(u-t), -1, 1)[0]
    assert abs(cauchy(np.array([t]))[0].real - ref) < 1e-7
    ref = quad(lambda u: p(u)*np.log(abs(u-t)), -1, 1, points=[t] if ins else None, limit=200)[0]
    assert abs(logint(np.array([t]))[0].real - ref) < 1e-6

def panels(lo, hi, n):
    x, w = np.polynomial.legendre.leggauss(4)
    e = np.linspace(lo, hi, n+1); h = (e[1]-e[0])/2
    return ((e[:-1]+h)[:, None] + h*x).ravel(), np.tile(h*w, n)

gfun = lambda om, D: 1/np.sqrt(1 - (D/om)**2 + 0j)
bcs = lambda om, D0: om/np.sqrt(om*om - D0*D0)

class Solution:
    def __init__(s, D0, wd, panel, cutoff):
        s.D0, s.wd = D0, wd
        w1 = D0 + 0.3*Om; th1 = np.arccosh(w1/D0)
        th, wt = panels(0, th1, int(np.ceil(th1*w1/panel)) + 4)
        x2, w2 = panels(w1, cutoff, int(np.ceil((cutoff-w1)/panel)))
        s.x = np.r_[D0*np.cosh(th), x2]; s.w = np.r_[wt*D0*np.sinh(th), w2]
        om = np.r_[D0, s.x]; Kp, Km, J0 = s.kern(om)
        D = np.where(s.x < D0+Om, D0, 0.0).astype(complex)
        for it in range(300):
            g = gfun(s.x, D); s.N = g.real; s.P = (D/s.x*g).real
            I = Kp @ s.P; J = J0 + Km @ (s.N-1)
            s.a = D0/(I[0]+J[0]).real
            Dn = (om*s.a*I/(om - s.a*J))[1:]
            err = np.max(np.abs(Dn-D)); D = D + 0.6*(Dn-D)
            if err < 1e-7*D0:
                break
        assert err < 1e-7*D0
        s.nu = Om + wd*ug; s.wnu = s.a*wd*wg*p(ug)
        s.lam = 2*np.sum(s.wnu/s.nu)
    def kern(s, om):
        A = cauchy((-(om[:, None]+s.x)-Om)/s.wd); B = cauchy((om[:, None]-s.x-Om)/s.wd)
        J0 = s.wd*(logint((om-s.D0-Om)/s.wd) - logint((-om-s.D0-Om)/s.wd))
        return (A+B)*s.w, (A-B)*s.w, J0
    def at(s, om):  # returns Delta, Z
        om = np.atleast_1d(np.asarray(om, float)); Kp, Km, J0 = s.kern(om)
        Z = 1 - s.a*(J0 + Km @ (s.N-1))/om
        return s.a*(Kp @ s.P)/Z, Z
    def scan(s):
        om = s.D0 + np.linspace(0.4*Om, 1.7*Om, 651)
        N = gfun(om, s.at(om)[0]).real
        s.om, s.Ns, s.ex = om, N, N - bcs(om, s.D0)
        s.amp = np.max(np.abs(s.ex))
        sl = np.gradient(N, om); win = np.abs(om-s.D0-Om) < 0.3*Om
        s.fall = om[win][np.argmin(sl[win])]
        return s

def matsubara_check(s, tol):  # independent imaginary-axis solution at T = D0/12
    T = s.D0/12; n = np.arange(int(30*Om/(2*np.pi*T))); wn = np.pi*T*(2*n+1)
    q = 2*np.pi*T*np.arange(2*len(n)+1)
    lam = (2*s.nu/(s.nu**2 + q[:, None]**2)) @ s.wnu
    Lm = lam[np.abs(n[:, None]-n)]; Lp = lam[n[:, None]+n+1]
    Ld, Ls = Lm-Lp, Lm+Lp
    base = 2*np.cumsum(lam[:len(n)]) - lam[0]; D = np.full(len(n), 2.0)
    for it in range(400):
        R = np.sqrt(wn**2 + D**2)
        Z = 1 + np.pi*T/wn*(base + Ld @ (wn/R-1))
        D = np.pi*T*(Ls @ (D/R))/Z
    b = s.x[:, None] + s.nu
    for k in (0, 5, 20, 60):
        y = wn[k]; den = b*b + y*y
        Zr = 1 + (s.w*(s.N-1)) @ (2/den) @ s.wnu + (2/y*np.arctan(y/(s.nu+s.D0))) @ s.wnu
        Dr = ((s.w*s.P) @ (2*b/den) @ s.wnu)/Zr
        assert abs(Dr-D[k]) < tol*s.D0 and abs(Zr-Z[k]) < tol
        if k == 0:
            first = (y, D[0], Dr, Z[0], Zr)
    return first

def A11(xi, om, Z, D):
    M = np.array([[om*Z-xi, -Z*D], [-Z*D, om*Z+xi]])
    return -np.linalg.inv(M)[0, 0].imag/np.pi

def dos_quad(om, Z, D, W=np.inf):
    E = Z*np.sqrt(om*om - D*D + 0j); f = lambda x: A11(x, om, Z, D) + A11(-x, om, Z, D)
    c = 3*abs(E); pk = [abs(E.real)] if abs(E.real) > 1e-3*abs(E) else None
    return quad(f, 0, c, points=pk, limit=300)[0] + quad(f, c, W, limit=300)[0]

# BCS golden-rule current: electron weights of Nambu eigenvectors against int N dw
Db, V = 1.0, 2.5; xm = np.sqrt(V*V - Db*Db)
u2 = lambda x: np.linalg.eigh(np.array([[x, Db], [Db, -x]]))[1][0, 1]**2
I1 = quad(u2, -xm, xm)[0]; I2 = quad(lambda t: 2*t*bcs(Db+t*t, Db), 0, np.sqrt(V-Db))[0]
assert abs(I1-I2) < 1e-7
print(f"BCS Delta={Db} meV, eV={V} meV: current from u^2 {I1:.5f}, from N {I2:.5f} meV")

ex = Solution(1.0, 2.0, 0.5, 12*Om).scan(); D0, wd = ex.D0, ex.wd
Ha = C.physical_constants['Hartree energy in eV'][0]*1e3
print(f"example: Om={Om} meV, wd={wd} meV, D0={D0} meV, (D0/Om)^2={(D0/Om)**2:.4f}")
print(f"D0+Om = {D0+Om:.1f} meV = {(D0+Om)/Ha:.3e} hartree; threshold D0+Om-wd = {D0+Om-wd:.1f} meV")
print(f"lambda = {ex.lam:.4f}, peak a = {ex.a:.4f}, 15 lam Om/(32 wd) = {15*ex.lam*Om/(32*wd):.4f}")
assert abs(15*ex.lam*Om/(32*wd)/ex.a - 1) < 0.02
print(f"Z(D0) = {ex.at(D0)[1][0].real:.4f}, 1+lambda = {1+ex.lam:.4f}")
m = matsubara_check(ex, 5e-3)  # tolerance: real-axis cutoff and kinks of the kernel
print(f"w_0 = {m[0]:.4f} meV: Delta Matsubara {m[1]:.4f}, from real axis {m[2]:.4f} meV")
print(f"   Z Matsubara {m[3]:.4f}, from real axis {m[4]:.4f}")
rule = ex.w @ (ex.N-1) - D0
assert abs(rule) < 5e-3*D0
print(f"sum rule int(N-1)dw = {rule:.1e} meV")

for om in (0.5, 3.0, 9.0, 10.0, 11.0, 12.0, 14.0, 22.0):
    D, Z = (v[0] for v in ex.at(om)); g = gfun(om, D); x = (D/om)**2
    damped = om > D0+Om-wd
    if damped:
        assert (om*Z/g).imag > 0   # principal branch is the retarded branch
    fac = [np.exp(0.05j), 2*np.exp(0.3j)] + ([1.0, 0.5, 3.0] if damped else [])
    for c in fac:
        Nq = dos_quad(om, c*Z, D)
        assert abs(Nq - g.real) < 1e-6
    if om > D0:
        assert abs(Nq-1-x.real/2) <= 0.375*abs(x)**2/(1-abs(x)) + 1e-6
        print(f"w={om:4.1f} meV: Delta={D.real:.4f}{D.imag:+.4f}i meV, Z={Z.real:.4f}{Z.imag:+.4f}i")
        print(f"   N quad {Nq:.5f}, formula {g.real:.5f}, expanded {1+x.real/2:.5f}, BCS {bcs(om, D0):.5f}")
    else:
        print(f"w={om} meV (in gap): N quad {abs(Nq):.1e}")

om = D0+Om; D, Z = (v[0] for v in ex.at(om)); N11 = gfun(om, D).real
a1, a3 = A11(0.0, om, Z, D), A11(0.0, om, 3*Z, D)
assert abs(a1/a3 - 1) > 0.5
print(f"A11(xi=0, D0+Om): with Z {a1:.5f}, with 3Z {a3:.5f} 1/meV")
W = 500.0; dq = dos_quad(om, Z, D, W) - N11; df = -2/np.pi*(om*Z).imag/W
assert abs(dq/df - 1) < 0.02
print(f"finite band W={W} meV: dN quad {dq:.5f}, formula {df:.5f}")
T = 0.5; kT = C.k*T/C.e*1e3; h = 0.01; dw = ex.om[1]-ex.om[0]
cur = lambda v: np.sum(ex.Ns*expit(-(ex.om-v)/kT))*dw
cond = (cur(om+h)-cur(om-h))/(2*h)
assert abs(cond-N11) < 1e-3
print(f"T={T} K, kT={kT:.4f} meV: dI/dV(D0+Om) = {cond:.5f}, N = {N11:.5f}")

def first_iter(s, top):  # BCS P or N in the phonon-emission integral, w' = D0+t^2
    f = lambda t: 2*p(t*t/s.wd)*top(s.D0+t*t)/np.sqrt(t*t+2*s.D0)
    return np.pi*s.a*quad(f, 0, np.sqrt(s.wd))[0]
e1, e2 = first_iter(ex, lambda w: D0), first_iter(ex, lambda w: w)
assert abs(e1/(D*Z).imag-1) < 0.1 and abs(e2/(om*Z).imag-1) < 0.1
print(f"Im phi(D0+Om): full {(D*Z).imag:.4f}, BCS-P estimate {e1:.4f} meV")
print(f"Im wZ(D0+Om): full {(om*Z).imag:.4f}, BCS-N estimate {e2:.4f} meV")
i1, i2 = np.argmax(ex.ex), np.argmin(ex.ex)
Dth = ex.at(D0+Om-wd)[0][0]
assert Dth.real > D0 and ex.ex[i2] < 0 and ex.om[i2] > D0+Om-wd and abs(ex.fall-om) < wd
print(f"N-BCS max {ex.ex[i1]:+.4f} at {ex.om[i1]:.2f} meV, min {ex.ex[i2]:+.4f} at {ex.om[i2]:.2f} meV")
print(f"steepest fall at {ex.fall:.2f} meV; max|N-BCS|/(D0/Om)^2 = {ex.amp/(D0/Om)**2:.2f}")

print("broad peak wd=5 meV: D0(meV) lam lam*ln(Om/D0)/(1+lam) |Delta(D0+Om)|/D0 amp amp/(D0/Om)^2")
runs = [Solution(d, 5.0, 0.6, 12*Om).scan() for d in (1.0, 0.5, 0.25, 0.125)]
for s in runs:
    r1 = s.lam*np.log(Om/s.D0)/(1+s.lam); r2 = abs(s.at(s.D0+Om)[0][0])/s.D0
    assert 0.7 < r1 < 1.15 and 1 < r2 < 4
    print(f"   {s.D0:.3f} {s.lam:.4f} {r1:.3f} {r2:.3f} {s.amp:.3e} {s.amp/(s.D0/Om)**2:.3f}")
slope = np.log(runs[0].amp/runs[-1].amp)/np.log(runs[0].D0/runs[-1].D0)
assert 1.4 < slope < 2.2   # prefactor drifts with lambda through Z; linear scaling excluded
print(f"log-log slope of amplitude against D0 = {slope:.3f}")
matsubara_check(runs[0], 5e-3)
s = runs[-1]; r = s.wd/s.D0; Dl, Zl = (v[0] for v in s.at(s.D0+Om))
closed = np.pi*s.a*s.D0*(np.log(2*r) - 0.75 + 8/(3*r))
assert abs(closed/first_iter(s, lambda w: s.D0)-1) < 5e-3 and abs(closed/(Dl*Zl).imag-1) < 0.05
print(f"wd/D0={r:.0f}, a={s.a:.4f}: Im phi log formula {closed:.4f}, full {(Dl*Zl).imag:.4f} meV")

nar = [Solution(d, 0.5, 0.25, 8*Om).scan() for d in (1.0, 2.0)]
matsubara_check(nar[0], 1e-2)  # lower real-axis cutoff
for s in nar:
    assert abs(s.fall-(s.D0+Om)) < s.wd < abs(s.fall-Om)
    Dn = s.at(s.D0+Om)[0][0]
    print(f"narrow wd={s.wd} meV, D0={s.D0} meV: lam {s.lam:.3f}, steepest fall {s.fall:.2f} meV")
    print(f"   |Delta|/w at D0+Om {abs(Dn)/(s.D0+Om):.3f}, amp {s.amp:.3f}, amp/(D0/Om)^2 {s.amp/(s.D0/Om)**2:.1f}")
shift = nar[1].fall - nar[0].fall
assert abs(shift-(nar[1].D0-nar[0].D0)) < 0.25
assert nar[0].amp > ex.amp > runs[0].amp and nar[0].amp > 4*runs[0].amp
print(f"shift of feature {shift:.2f} meV for gap change {nar[1].D0-nar[0].D0:.2f} meV")
print(f"D0=1 meV amplitude, wd=5, 2, 0.5 meV: {runs[0].amp:.4f}, {ex.amp:.4f}, {nar[0].amp:.4f}")
print("success")
```

It prints:

```
BCS Delta=1.0 meV, eV=2.5 meV: current from u^2 2.29129, from N 2.29129 meV
example: Om=10.0 meV, wd=2.0 meV, D0=1.0 meV, (D0/Om)^2=0.0100
D0+Om = 11.0 meV = 4.042e-04 hartree; threshold D0+Om-wd = 9.0 meV
lambda = 0.5884, peak a = 1.3711, 15 lam Om/(32 wd) = 1.3790
Z(D0) = 1.5796, 1+lambda = 1.5884
w_0 = 0.2618 meV: Delta Matsubara 0.9941, from real axis 0.9946 meV
   Z Matsubara 1.5776, from real axis 1.5776
sum rule int(N-1)dw = -1.3e-06 meV
w=0.5 meV (in gap): N quad 2.8e-16
w= 3.0 meV: Delta=1.0427+0.0000i meV, Z=1.5952+0.0000i
   N quad 1.06648, formula 1.06648, expanded 1.06040, BCS 1.06066
w= 9.0 meV: Delta=1.9269+0.0000i meV, Z=1.9127+0.0000i
   N quad 1.02374, formula 1.02374, expanded 1.02292, BCS 1.00623
w=10.0 meV: Delta=2.6563+0.6180i meV, Z=2.1932+0.2250i
   N quad 1.03466, formula 1.03466, expanded 1.03337, BCS 1.00504
w=11.0 meV: Delta=2.6317+1.8217i meV, Z=2.1210+0.7031i
   N quad 1.01272, formula 1.01272, expanded 1.01491, BCS 1.00416
w=12.0 meV: Delta=1.6479+2.8211i meV, Z=1.7128+0.9085i
   N quad 0.98085, formula 0.98085, expanded 0.98179, BCS 1.00349
w=14.0 meV: Delta=0.1316+1.9091i meV, Z=1.3682+0.6850i
   N quad 0.99087, formula 0.99087, expanded 0.99075, BCS 1.00256
w=22.0 meV: Delta=-1.4529+1.5927i meV, Z=1.1189+0.4134i
   N quad 0.99953, formula 0.99953, expanded 0.99956, BCS 1.00103
A11(xi=0, D0+Om): with Z 0.00314, with 3Z 0.00105 1/meV
finite band W=500.0 meV: dN quad -0.00987, formula -0.00985
T=0.5 K, kT=0.0431 meV: dI/dV(D0+Om) = 1.01269, N = 1.01272
Im phi(D0+Om): full 5.7141, BCS-P estimate 5.6558 meV
Im wZ(D0+Om): full 7.7337, BCS-N estimate 7.6939 meV
N-BCS max +0.0297 at 9.92 meV, min -0.0268 at 12.40 meV
steepest fall at 11.26 meV; max|N-BCS|/(D0/Om)^2 = 2.97
broad peak wd=5 meV: D0(meV) lam lam*ln(Om/D0)/(1+lam) |Delta(D0+Om)|/D0 amp amp/(D0/Om)^2
   1.000 0.6042 0.867 2.163 1.486e-02 1.486
   0.500 0.4395 0.915 2.233 4.570e-03 1.828
   0.250 0.3414 0.939 2.291 1.325e-03 2.120
   0.125 0.2778 0.953 2.341 3.691e-04 2.362
log-log slope of amplitude against D0 = 1.777
wd/D0=40, a=0.2506: Im phi log formula 0.3640, full 0.3675 meV
narrow wd=0.5 meV, D0=1.0 meV: lam 0.586, steepest fall 11.16 meV
   |Delta|/w at D0+Om 0.475, amp 0.088, amp/(D0/Om)^2 8.8
narrow wd=0.5 meV, D0=2.0 meV: lam 0.876, steepest fall 12.22 meV
   |Delta|/w at D0+Om 0.648, amp 0.205, amp/(D0/Om)^2 5.1
shift of feature 1.06 meV for gap change 1.00 meV
D0=1 meV amplitude, wd=5, 2, 0.5 meV: 0.0149, 0.0297, 0.0875
success
```
